**On "an insulator": the assumption under examination.** The cube law for double injection, $J=\frac{125}{18}\,\varepsilon\tau\mu_n\mu_p V^3/L^5$, takes the word "insulator" to mean more than low dark conductivity. It also sets the fixed charge in the bulk to zero. In a vanadium-compensated SiC switch, that means the charges on the dopants and on the vanadium must cancel while the current flows. These comments keep a residue $qN$ per volume and follow it through.

**On the premises.** The layer lies between a hole-injecting anode at $x=0$ and an electron-injecting cathode at $x=L$. The field $E$ and the current density $J$ are positive along $+x$, and $V=\int_0^L E\,dx$. The state is steady, with no illumination, diffusion or thermal generation. The mobilities $\mu_n,\mu_p$ are constant, and both contacts supply carriers freely, so $E(0)=E(L)=0$. The fixed charge is uniform and frozen, with $N$ counted positive for positive charge.

**On "a common lifetime".** Define the mobility-weighted density
$$m=\frac{\mu_n n+\mu_p p}{\mu_n+\mu_p},\qquad J=q(\mu_n+\mu_p)\,mE .$$
The recombination rate is taken as $U=m/\tau$ with constant $\tau$. In a plasma with $n\approx p$, the densities $n$, $p$ and $m$ nearly coincide. The choice of $m$ in the rate is part of the model.

**On where the fixed charge enters.** The drift continuity equations are $(nE)'=U/\mu_n$ and $(pE)'=-U/\mu_p$. Their difference is
$$[(n-p)E]'=U\left(\frac1{\mu_n}+\frac1{\mu_p}\right).$$
Although $n-p$ is small beside $m$, it cannot be set to zero here, because the left side would vanish while recombination continues. Gauss's law supplies it: $n-p=N-\varepsilon E'/q$. Inserting this and multiplying by $qE/\varepsilon$ gives
$$aEE'-E(EE')'=K,\qquad a=\frac{qN}{\varepsilon},\quad K=\frac{J}{\varepsilon\tau\mu_n\mu_p}.$$
The assumption $N=0$ removes the first term.

**On the cube law itself.** Put $w=EE'$. Since $w'=(w/E)\,dw/dE$, the equation becomes
$$aw-w\frac{dw}{dE}=K .$$
For $a=0$ and $w=w_0$ at the anode, $E=\frac{1}{2}(w_0^2-w^2)/K$. The field rises to a maximum at mid-layer, where $w=0$, and falls symmetrically to zero at the cathode, where $w=-w_0$. Near the anode $E\approx\sqrt{2w_0x}$. With $dx=E\,dE/w=-E\,dw/K$,
$$L=\frac{2w_0^3}{3K^2},\qquad V=\frac{4w_0^5}{15K^3},$$
and eliminating $w_0$ gives $K=\frac{125}{18}V^3/L^5$, which is the cube law.

**On why there is no linear correction.** Reflect the field about mid-layer, $x\to L-x$. The term $E(EE')'$ keeps its sign and $aEE'$ changes it, while $V$, $L$ and the boundary values stay the same. The currents for $N$ and $-N$ are therefore equal, and an expansion in $N$ has no linear term. The first correction is quadratic. It suffices to treat $a>0$.

**On getting the quadratic term.** Let $y=aw/K$ and $g(y)=-y-\ln(1-y)$, so that $dg/dy=y/(1-y)$. Integrating the equation for $w$ gives
$$E=\frac{K}{a^2}\,(G-g),$$
where $G$ is the value of $g$ at both contacts. Each $g$ between 0 and $G$ occurs twice, once with $y>0$ on the anode side and once with $y<0$ on the cathode side. Let $r$, defined by $g=r^2/2$, carry the sign of $y$. Inverting the series of $g$,
$$y=r-\frac{r^2}{3}+\frac{r^3}{36}+\dots,\qquad \frac1y=\frac1r+\frac13+\frac r{12}+\dots$$
The length element is $dx=-E\,dg/(ay)$. Adding the two branches at equal $|r|$ cancels the even powers and leaves $2/r+r/6$, with $r>0$ from here on. With $G=R^2/2$, $R>0$ and $dg=r\,dr$,
$$L=\frac K{a^3}\int_0^R\frac{R^2-r^2}{2}\left(2+\frac{r^2}{6}\right)dr=\frac{2KR^3}{3a^3}\left(1+\frac{R^2}{60}\right),$$
$$V=\frac{K^2}{a^5}\int_0^R\frac{(R^2-r^2)^2}{4}\left(2+\frac{r^2}{6}\right)dr=\frac{4K^2R^5}{15a^5}\left(1+\frac{R^2}{84}\right),$$
up to higher powers of $R$ in the brackets. Hence
$$\frac{125}{18}\frac{V^3}{L^5}=K\left(1-\frac{R^2}{21}+\dots\right).$$
To leading order $R=\frac{3}{5}aL^2/V$, so
$$J=\frac{125}{18}\,\varepsilon\tau\mu_n\mu_p\frac{V^3}{L^5}\left[1+\frac{3}{175}\,s^2+\dots\right],\qquad s=\frac{qNL^2}{\varepsilon V}.$$
At fixed voltage, a small fixed charge of either sign raises the current. The relative correction contains neither the lifetime nor the mobilities.

**On its size in the switch.** Take a model switch of thickness 1 mm at 10000 V, with an assumed relative permittivity of 10 and an assumed residual charge density $N=$ 5 × 10¹² cm⁻³. Then $s=$ 0.905, and the current lies 1.4 percent above the cube law. For an assumed vanadium density of 10¹⁷ cm⁻³, this $N$ corresponds to a mean charge shift of 5.00 × 10⁻⁵ elementary charges per vanadium atom.

The integrals over $g$ can also be evaluated numerically without expanding in $R$. For the same switch, three values of $R$ give:

| $R$ | $N$ (cm⁻³) | Excess current, full integrals (%) | Excess current, $3s^2/175$ (%) |
|---|---|---|---|
| 1/2 | 4.63 × 10¹² | 1.20 | 1.20 |
| 1 | 9.41 × 10¹² | 4.86 | 4.97 |
| 2 | 2.00 × 10¹³ | 20.5 | 22.5 |

In all three rows the quadratic term overestimates the excess.

**On whether the plasma is still a plasma.** From Gauss's law and the definition of $m$,
$$\frac{n-p}{m}=\frac1\tau\left(\frac1{\mu_n}+\frac1{\mu_p}\right)\frac{aE-w}{K}.$$
In the cube-law field, $|w|\le w_0=\frac{3}{5}KL^2/V$ and $E\le\frac{5}{4}V/L$. Therefore
$$\frac{|n-p|}{m}\le\frac{L^2}{\tau V}\left(\frac1{\mu_n}+\frac1{\mu_p}\right)\left(\frac35+\frac{9|s|}{50}\right).$$
With assumed values $\tau=$ 1 µs, $\mu_n=$ 800 cm²/(V s) and $\mu_p=$ 100 cm²/(V s), the bound is 0.0086. The two carrier densities thus differ by less than one hundredth of $m$, even though the fixed charge changes the current through the difference equation.

**On the link to the semiconductor regime.** If the $aEE'$ term dominates instead, dropping $E(EE')'$ leaves $aEE'=K$. This first-order equation can keep one boundary condition. For $N>0$ and $E(0)=0$ it gives $E=\sqrt{2Kx/a}$ and
$$J=\frac98\,qN\tau\mu_n\mu_p\frac{V^2}{L^3}.$$
When the fixed charge is that of the neutral dark state, neutrality requires $N=n_0-p_0$, where $n_0$ and $p_0$ are the dark carrier densities. The square law of the semiconductor regime and the quadratic correction to the cube law thus come from the same term, taken as dominant in one case and as small in the other.